\section*{Ballistic Injection Velocity and Current of a Kane Subband}

\section{Which velocity to put in the current}

A ballistic transistor calculation may end with a sheet density $n$ at the top of the source barrier, which must be turned into a current. The decision is whether $J=env_{\rm inj}$ may use the velocity of a parabolic subband, and with which mass. For the thin III--V well treated below, a parabolic subband with the correct edge mass overstates the current by 19\% relative to the Kane result. Using the bulk mass overstates it by 59\%.

The replacement takes three inputs: the density $n$, the subband-edge mass $m$ and the subband nonparabolicity $\alpha$. With $k_F=\sqrt{4\pi n}$,
\begin{equation}
v_{\rm inj}=\frac{4\hbar k_F}{3\pi m}F(s),\qquad
s=\hbar k_F\sqrt{\frac{2\alpha}{m}},\qquad
F(s)=\frac{3\left[s\sqrt{1+s^2}-\operatorname{arsinh}s\right]}{2s^3},
\label{eq:result}
\end{equation}
and $F(0)=1$. At fixed $n>0$ and fixed $m$, this velocity falls strictly as $\alpha$ rises.

\section{Subband parameters}

Take a conduction and a valence band separated by a gap $E_g$ and coupled by $PK$, where $K$ is the three-dimensional wave number. With energy $E$ measured from the bulk conduction edge, the two-band matrix and its characteristic equation are
\begin{equation}
H=\begin{pmatrix}0&PK\\PK&-E_g\end{pmatrix},\qquad E(E+E_g)=P^2K^2 .
\label{eq:twoband}
\end{equation}
Division by $E_g$ gives the Kane form
\begin{equation}
E(1+\alpha_bE)=\frac{\hbar^2K^2}{2m_b},\qquad
\alpha_b=\frac1{E_g},\qquad m_b=\frac{\hbar^2E_g}{2P^2}.
\end{equation}
The free-electron kinetic term, remote bands and anisotropy are left out.

In a well of width $W$, let the envelope vanish at both walls. This boundary condition is a model choice. It gives $K^2=k^2+(j\pi/W)^2$, where $k$ is the in-plane wave number and $j=1,2,\dots$ labels the subband. Let $E_j$ be the energy at $k=0$ and write $E=E_j+\varepsilon$. Then
\begin{align}
(E_j+\varepsilon)\left[1+\alpha_b(E_j+\varepsilon)\right]
&=E_j(1+\alpha_bE_j)+(1+2\alpha_bE_j)\varepsilon+\alpha_b\varepsilon^2\notag\\
&=\frac{\hbar^2}{2m_b}\left(\frac{j\pi}{W}\right)^2+\frac{\hbar^2k^2}{2m_b}.
\end{align}
The first terms on the two right-hand sides are equal by the definition of $E_j$. Removing them and dividing by $1+2\alpha_bE_j$ leaves
\begin{equation}
\varepsilon(1+\alpha\varepsilon)=\frac{\hbar^2k^2}{2m},\quad
m=m_b(1+2\alpha_bE_j),\quad
\alpha=\frac{\alpha_b}{1+2\alpha_bE_j}.
\label{eq:subband}
\end{equation}
Confinement thus makes the edge mass heavier and the subband nonparabolicity smaller. From here on, $m$ and $\alpha$ belong to the one occupied subband.

\section{Density and current}

Let $x$ point from source to drain, and measure energies from the subband edge at the barrier top. At zero temperature the source fills all states there with $k_x>0$ and $\varepsilon\le E_F$. The drain sends nothing back if $eV_D\ge E_F$. Scattering, tunnelling and quantum reflection are absent, and the spin degeneracy is 2. The filled region is half a disk, so
\begin{equation}
n=\frac{2}{(2\pi)^2}\,\frac{\pi k_F^2}{2}=\frac{k_F^2}{4\pi}.
\label{eq:density}
\end{equation}
An equilibrium contact fills the full disk instead and has $n=k_F^2/(2\pi)$.

To find the velocity, differentiate the dispersion with respect to $k$:
\begin{equation}
(1+2\alpha\varepsilon)\frac{d\varepsilon}{dk}=\frac{\hbar^2k}{m}.
\end{equation}
The dispersion also gives $(1+2\alpha\varepsilon)^2=1+4\alpha\varepsilon(1+\alpha\varepsilon)=1+2\alpha\hbar^2k^2/m$. Hence
\begin{equation}
v(k)=\frac1\hbar\frac{d\varepsilon}{dk}
=\frac{\hbar k}{m\sqrt{1+2\alpha\hbar^2k^2/m}} .
\label{eq:velocity}
\end{equation}
Let $J$ be the magnitude of the current per width; the negative electron charge only reverses its direction. With $v_x=v\cos\theta$,
\begin{equation}
J=\frac{2e}{(2\pi)^2}\int_{-\pi/2}^{\pi/2}\!\cos\theta\,d\theta
\int_0^{k_F}\!k\,v(k)\,dk
=\frac e{\pi^2}\int_0^{k_F}k\,v(k)\,dk,
\label{eq:current}
\end{equation}
because the angular integral is 2. Dividing by $en=ek_F^2/(4\pi)$ gives
\begin{equation}
v_{\rm inj}=\frac{4}{\pi k_F^2}\int_0^{k_F}k\,v(k)\,dk .
\label{eq:average}
\end{equation}

For the integral, set $k_0=\sqrt{m/(2\alpha\hbar^2)}$, $u=k/k_0$ and $s=k_F/k_0$:
\begin{align}
\int_0^{k_F}k\,v\,dk
&=\frac{\hbar k_0^3}{m}\int_0^s\frac{u^2}{\sqrt{1+u^2}}\,du\notag\\
&=\frac{\hbar k_0^3}{2m}\left[s\sqrt{1+s^2}-\operatorname{arsinh}s\right].
\end{align}
The bracket vanishes at $s=0$, and half its derivative is
\begin{equation}
\frac12\left[\sqrt{1+s^2}+\frac{s^2}{\sqrt{1+s^2}}-\frac1{\sqrt{1+s^2}}\right]
=\frac{s^2}{\sqrt{1+s^2}},
\end{equation}
which is the integrand. Inserting the result in (\ref{eq:average}) with $k_0=k_F/s$ gives (\ref{eq:result}).

A code that already sums transverse modes can use an equivalent form. Integrating $v_x=\hbar^{-1}\partial\varepsilon/\partial k_x$ over $k_x$ first gives
\begin{equation}
J=\frac{2e}{h}\int_{-k_F}^{k_F}\frac{dk_y}{2\pi}\left[E_F-\varepsilon(k_y)\right],
\label{eq:modes}
\end{equation}
where $\varepsilon(k_y)$ is evaluated at $k_x=0$.

\section{Why the velocity falls}

Equation (\ref{eq:density}) contains no $\alpha$. Fixing $n$ therefore fixes $k_F$, and with it the domain and weight in (\ref{eq:average}). At fixed $m$ only the state velocity changes:
\begin{equation}
\frac{\partial v}{\partial\alpha}
=-\frac{\hbar^3k^3}{m^2}
\left(1+\frac{2\alpha\hbar^2k^2}{m}\right)^{-3/2}<0
\qquad(k>0).
\end{equation}
The weight $k$ is positive, so $\partial v_{\rm inj}/\partial\alpha<0$. The same electrons occupy the same wave vectors, but each moves more slowly.

\subsection{Weak and strong nonparabolicity}

Expanding $(1+u^2)^{-1/2}=1-u^2/2+3u^4/8-\cdots$ and integrating term by term gives
\begin{equation}
F(s)=1-\frac{3s^2}{10}+\frac{9s^4}{56}-\cdots .
\label{eq:series}
\end{equation}
Use these three terms for $s<0.01$, where the closed form loses more accuracy to cancellation than the series loses to truncation. The next term, $-5s^6/48$, is then below $2\times10^{-13}$ in size.

For large $s$ the product $s\sqrt{1+s^2}$ dominates the bracket and $F\to3/(2s)$. Therefore
\begin{equation}
v_{\rm inj}\to\frac{2}{\pi}\frac1{\sqrt{2m\alpha}} .
\label{eq:dense}
\end{equation}
Here $1/\sqrt{2m\alpha}$ is the limiting speed of the Kane band, and $2/\pi$ is the average of $\cos\theta$ over forward directions. A parabolic subband has no such limit. In a real well, higher subbands may fill before it is approached.

\subsection{What must be held fixed}

\paragraph{Fermi energy.} In terms of energy, (\ref{eq:current}) reads
\begin{equation}
J=\frac{e}{\pi^2\hbar}\int_0^{E_F}k(\varepsilon)\,d\varepsilon,\qquad
k(\varepsilon)=\frac{\sqrt{2m\varepsilon(1+\alpha\varepsilon)}}{\hbar}.
\end{equation}
At fixed $E_F$ and $m$ the current rises with $\alpha$, because $k(\varepsilon)$ does. The injection velocity still falls. It is proportional to $\int_0^{E_F} k\,d\varepsilon/k_F^2$. The logarithmic derivative of the numerator is an average of $\varepsilon/[2(1+\alpha\varepsilon)]$, so it is less than $E_F/[2(1+\alpha E_F)]$. That of the denominator is $E_F/(1+\alpha E_F)$, which is larger. The extra current comes from extra density. A gate of finite capacitance need fix neither $n$ nor $E_F$, so a comparison at fixed gate voltage needs a self-consistent solution.

\paragraph{Material.} A smaller gap changes the mass as well as $\alpha$. Solving (\ref{eq:twoband}) for the upper band and differentiating gives
\begin{equation}
E=-\frac{E_g}{2}+\sqrt{\frac{E_g^2}{4}+P^2K^2},\qquad
v=\frac{P^2k}{\hbar\sqrt{E_g^2/4+P^2K^2}} .
\end{equation}
At fixed $P$, $W$ and $n$, reducing $E_g$ raises every state velocity, and so raises $v_{\rm inj}$. The lighter mass outweighs the larger nonparabolicity. The fall of $v_{\rm inj}$ with $\alpha$ holds between subbands of equal edge mass; it does not rank materials.

\section{Worked example: a thin InGaAs-like well}

The inputs are rough typical values: $m_b=0.04\,m_0$, with $m_0$ the free-electron mass, $E_g=0.75$ eV and $W=8$ nm. The operating point is $n=2\times10^{12}$ cm$^{-2}$ and $V_D=0.5$ V. The two-band value is $\alpha_b=1/0.75=1.333$ eV$^{-1}$.

The dispersion at $K=\pi/W$ gives $E_1=0.126$ eV. The confinement factor is $1+2(1.333)(0.1258)=1.335$, so
\begin{equation}
m=0.04\times1.335\,m_0=0.0534\,m_0,\qquad
\alpha=\frac{1.333}{1.335}=0.998\ {\rm eV}^{-1}.
\end{equation}
The density is $0.02$ nm$^{-2}$, hence $k_F=\sqrt{4\pi(0.02)}=0.501$ nm$^{-1}$ and $s=0.846$. Solving the dispersion for the energy gives
\begin{equation}
E_F=\frac{\hbar^2k_F^2/m}{1+\sqrt{1+s^2}}=0.155\ {\rm eV},
\end{equation}
a form that stays regular at $\alpha=0$. The second subband starts 0.262 eV above the first and is empty. Also $eV_D>E_F$, so the drain injects nothing at zero temperature.

The source must be able to supply the half disk. For a contact density of $5\times10^{12}$ cm$^{-2}$ in the same well, the full-disk relation gives a Fermi level 0.189 eV above the contact subband edge. This edge lies $0.1886-0.1552=0.033$ eV below the barrier top. An electron at the barrier top can therefore be traced back, at the same energy and $k_y$, to a propagating source state.

The velocity follows from $F(0.846)=0.842$:
\begin{equation}
v_{\rm inj}=(4.61\times10^7)(0.842)
=3.88\times10^7\ {\rm cm/s},
\end{equation}
or 0.178 atomic units. The current is $J=env_{\rm inj}=1.24$ mA/$\mu$m, against 1.48 mA/$\mu$m for the parabolic subband of equal edge mass and density. Nonparabolicity lowers both velocity and current by 15.8\% relative to that parabolic case. The first-order estimate $1-0.3s^2=0.785$ would give a reduction of 21.5\%, so $s$ is already too large for it.

With the bulk mass, the parabolic velocity would be $6.16\times10^7$ cm/s. The heavier edge mass lowers this by 25\%, to $4.61\times10^7$ cm/s, and the factor $F$ supplies the rest. The total reduction is 37\%. The dense limit (\ref{eq:dense}) is $8.17\times10^7$ cm/s, about twice the present velocity.

At the same $E_F$ and edge mass, a parabolic subband would hold $1.73\times10^{12}$ cm$^{-2}$ and carry 1.19 mA/$\mu$m. The Kane subband then carries 4.5\% more current, with 15\% more density and a velocity about 10\% lower. Halving the gap at fixed $P$, $W$ and $n$ raises $v_{\rm inj}$ to $4.66\times10^7$ cm/s.

\section{Size of the neglected effects}

\paragraph{Backscattering.} Let $\lambda$ be the backscattering mean free path and $F_\pm$ the forward and backward particle fluxes. In a field-free region of length $\ell$ beyond the barrier,
\begin{equation}
\frac{dF_+}{dx}=\frac{dF_-}{dx}=-\frac{F_+-F_-}{\lambda},\qquad F_-(\ell)=0.
\end{equation}
The difference $F_+-F_-$ is constant, so integration gives $r=F_-(0)/F_+(0)=\ell/(\ell+\lambda)$. Comparison with diffusion at speed $v_F=v(k_F)$ gives $\lambda=2D/\langle|v_x|\rangle$. In two dimensions $D=v_F^2\tau/2$ and $\langle|v_x|\rangle=2v_F/\pi$, hence $\lambda=\pi v_F\tau/2$.

Take a rough mobility $\mu_e=2000$ cm$^2$/Vs, $\tau=\mu_e\hbar k_F/(ev_F)$ and $\ell=10$ nm. Then $\lambda=104$ nm and $r=0.088$. If both streams have the same mean speed, the forward density is $n/(1+r)$ and
\begin{equation}
\frac{J}{en}=v_{\rm inj}\!\left(\frac{n}{1+r}\right)\frac{1-r}{1+r}
=3.16\times10^7\ {\rm cm/s}.
\end{equation}
This is 19\% below the ballistic value, as large an effect as the nonparabolicity itself. For a field-free region it is an underestimate, because $\lambda$ comes from diffusion while $\ell$ is much shorter than $\lambda$. Following isotropic scattering through the region, with the same mean free path $v_F\tau$ for every electron, gives $r\approx0.10$, and counting the slower backward stream in the density brings the reduction to about 25\%. If all electrons share the time $\tau$ instead, the slower ones scatter more, and the figures become $r\approx0.13$ and about 33\%. A falling potential keeps many scattered electrons from returning. For a parabolic drop of 0.1 eV in the first 10 nm, a Monte Carlo estimate with elastic isotropic scattering gives reductions of roughly 15 to 21\%, depending on the scattering law and on how far down the slope scattering is followed.

\paragraph{Temperature.} At 300 K, Fermi functions replace the filled half disk. Three subbands and injection from both contacts are included, the integrals are done by Gauss--Legendre quadrature, and the Fermi level is solved for at fixed total $n$. The velocity becomes $3.96\times10^7$ cm/s, 2\% higher. With hard walls, higher subbands hold 0.3\% of the density; a finite barrier raises this share considerably, as shown under well shape. A bulk Boltzmann estimate with four L valleys, a rough offset of 0.5 eV and a rough density-of-states mass of $0.3\,m_0$ per valley puts about 0.1\% of $n$ there.

\paragraph{Barrier top.} Suppose the barrier falls parabolically by 0.1 eV in 10 nm, so that $\hbar\omega=0.053$ eV. Giving each mode in (\ref{eq:modes}) the transmission $[1+e^{-2\pi E_x/\hbar\omega}]^{-1}$, with $E_x$ the energy above that mode's threshold, and integrating numerically changes the current by $+0.4\%$ at fixed $E_F$ ($+0.3\%$ if each mode is given its own, heavier mass in $\hbar\omega$). This is the net effect of tunnelling and reflection for a parabola without a lower end. A source edge only 0.033 eV below the barrier top, as in the example, alters both tunnelling and reflection. The $+0.4\%$ therefore belongs to the ideal parabola and does not carry over to the example, where the net change depends on the actual barrier profile.

\paragraph{Well shape.} Representing wall penetration by an assumed effective width of 9 nm raises the velocity by 3.5\%, to $4.02\times10^7$ cm/s. The shift can be larger: matching the two-band model to a barrier with a 0.5 eV conduction offset and a 1.45 eV gap, roughly as for InAlAs, gives an effective width near 11 nm and, at zero temperature, a velocity almost 10\% higher. In that well the second subband starts only 0.172 eV above the first while $E_F=0.171$ eV, so the one-subband condition is barely met. At 300 K the higher subbands hold about 8\% of the density and the velocity is $4.06\times10^7$ cm/s, only about 2\% above the hard-wall value at the same temperature. The $5\times10^{12}$ cm$^{-2}$ contact has about 10\% of its electrons in higher subbands even at low temperature. With relative permittivity 14, the mean gate field $en/(2\epsilon)$ is 0.13 MV/cm. In the hard-wall well it lowers the first level by about 1.3 meV in second order and moves the second by much less, which is small beside their 262 meV spacing.

\paragraph{Breakdown.} In the zero-temperature picture, an electron reaches the drain at most $0.5+0.189=0.689$ eV above the drain subband edge. This is below the gap plus electron confinement, 0.876 eV, so it cannot create a pair. The drain edge also stays above the valence edge at the barrier top, which closes direct band-to-band tunnelling between these regions.

\paragraph{Comparison with real channels.} The mass, gap and density are in the usual range for InGaAs channels on InP, and a velocity of a few $10^7$ cm/s is of the size inferred for short devices of this kind. The mobility is meant for a thin well close to an oxide; buried wells can have much higher values, which would weaken the backscattering correction. Of the effects sized here, scattering breaks the ideal model most. Adding a spin-orbit splitting of 0.33 eV and the free-electron term, at the same bulk mass and gap, lowers the overstatements quoted at the start from 19\% and 59\% to roughly 17\% and 50\%; the exact figures depend on whether the free-electron term is also kept in the valence bands. More remote bands can act the other way: representing them by a negative $K^2$ term in the conduction band, chosen so that the Kane energy $2m_0P^2/\hbar^2$ is about 25 eV at the same bulk mass, raises the overstatements to roughly 21\% and 68\%. If a better band calculation is available, fit $m$ and $\alpha$ to its lowest subband up to $E_F$ and use those values in (\ref{eq:result}), provided the second subband lies several $k_BT$ above $E_F$; otherwise sum the occupied subbands.
